\section*{High-pressure electronegative core: the assumption $\alpha\gg1$}

\textbf{Model.} Planar core, midplane $x=0$, transverse field $E$. Particle fluxes are positive toward $+x$; primes denote $d/dx$. Premises:
\begin{itemize}
\item quasineutrality, $n_+=n_e+n_-$, with $\alpha=n_-/n_e$;
\item ion diffusion omitted, mobilities $\mu_\pm$ constant;
\item Boltzmann electrons, $E=-T_e n_e'/n_e$, with $T_e$ uniform and in volts;
\item uniform frequencies $\nu_{iz}$, $\nu_{att}$, $\nu_{det}$; no ion--ion recombination.
\end{itemize}
The ion fluxes are
\begin{equation}
\Gamma_+=\mu_+n_+E,\qquad \Gamma_-=-\mu_-n_-E .
\end{equation}

\textbf{Where the assumption enters.} Combine the fluxes:
\begin{equation}
\mu_-\Gamma_++\mu_+\Gamma_-=\mu_+\mu_-(n_+-n_-)E=\mu_+\mu_-n_eE .
\label{eq:sum}
\end{equation}
Relative to $\mu_-\Gamma_+$ alone, the right side is $n_e/n_+=1/(1+\alpha)$. For $\alpha\gg1$ it is set to zero throughout the core. Its derivative then vanishes too, and the sources balance locally:
\begin{equation}
\mu_-\nu_{iz}n_e+\mu_+(\nu_{att}n_e-\nu_{det}n_-)=0 .
\end{equation}
Hence
\begin{equation}
\alpha_0=a+r,\qquad a=\frac{\nu_{att}}{\nu_{det}},\qquad
r=\frac{\mu_-}{\mu_+}\frac{\nu_{iz}}{\nu_{det}} .
\end{equation}

\textbf{Dropping it.} Keep the right side of (\ref{eq:sum}) and try a uniform $\alpha$. The two ion balances become
\begin{align}
-\mu_+T_e(1+\alpha)\,n_e''&=\nu_{iz}n_e,\\
\mu_-T_e\,\alpha\,n_e''&=(\nu_{att}-\nu_{det}\alpha)\,n_e .
\end{align}
Eliminate $n_e''$; $T_e$ cancels:
\begin{equation}
\alpha=a+r\,\frac{\alpha}{1+\alpha}=\alpha_0-\frac{r}{1+\alpha} .
\label{eq:full}
\end{equation}
So a uniform $\alpha$ still solves the core equations. Finite $\alpha$ reduces the ionization term and leaves the attachment term unchanged. The positive root is
\begin{equation}
\alpha=\tfrac12\left[\alpha_0-1+\sqrt{(\alpha_0-1)^2+4a}\,\right].
\end{equation}
For large $\alpha_0$ at fixed $r/\alpha_0$, the first correction is
\begin{equation}
\alpha\simeq\alpha_0-\frac{r}{\alpha_0},\qquad
\frac{\alpha-\alpha_0}{\alpha_0}\simeq-\frac{r}{\alpha_0^2} .
\end{equation}
Since $r\le\alpha_0$, the relative size of this correction is at most $1/\alpha_0$.

The density $n_e$ falls away from the midplane, so $\Gamma_-=\mu_-T_e\alpha n_e'$ points inward. The solution therefore applies inside a core whose edge supplies this flux.

\textbf{Size in a CO$_2$ glow.} Take a model glow at 5 Torr in which O$^-$ is lost by detachment on CO. Assumed parameters:
\begin{itemize}
\item CO fraction 0.05\,\%;
\item detachment frequency per CO partial pressure 12000 ms$^{-1}$\,Torr$^{-1}$;
\item attachment frequency per total pressure 24 ms$^{-1}$\,Torr$^{-1}$;
\item $\nu_{iz}=$ 5 ms$^{-1}$ and $\mu_-/\mu_+=$ 1.5.
\end{itemize}
These give $\nu_{det}=$ 30.0 ms$^{-1}$ and $\nu_{att}=$ 120 ms$^{-1}$, so $a=$ 4.00, $r=$ 0.250 and $\alpha_0=$ 4.25.

\begin{center}
\begin{tabular}{lcc}
 & $\alpha-\alpha_0$ & relative to $\alpha_0$ (\%)\\
First correction & $-0.059$ & $-1.38$\\
Full root & $-0.048$ & $-1.13$
\end{tabular}
\end{center}

The full root is $\alpha=$ 4.20. The correction is smaller than $1/\alpha_0$ by the factor $r/\alpha_0=$ 0.0588, the share of ionization in $\alpha_0$. In this model, attachment dominates $\alpha_0$, so a moderate $\alpha$ suffices for the local formula to hold within two percent.